# Simulation area needed to resolve a dopant profile against counting noise: verification in Python

```python
# Result under test: independent dopants of mean concentration C, counted in a
# depth bin t over a square of side L, have relative noise 1/(L*sqrt(C*t)).
# Hence L = 1/(eps*sqrt(C*t)) for a one-standard-deviation noise eps.
# F denotes the Fano factor, variance/mean of the count. Lengths are in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import binom, norm, poisson

conc_cm3 = 1e18
conc = conc_cm3 * 1e-21          # nm^-3
t_bin = 1.0                      # nm
eps = 0.05
site_density = 50.0              # nm^-3, silicon, rough
depth = 50.0                     # nm, simulated depth
pair_fraction = 0.10             # dopants that sit in pairs
decay = 3.0                      # nm, profile decay length
seg = 0.3                        # C_Si / C_oxide, rough
temp = 1273.0                    # K, anneal
n_intrinsic = 1e19 * 1e-21       # nm^-3 at the anneal temperature, rough
eps_r = 11.7                     # rough
device = 30.0                    # nm, side of a small device

side = 1 / (eps * np.sqrt(conc * t_bin))
area = side**2
mean_n = conc * area * t_bin
k = np.arange(0, 4001)


def moments(p):
    idx = np.arange(len(p))
    mu = np.sum(idx * p)
    return mu, np.sum((idx - mu)**2 * p)


# Side found numerically from the noise of the explicit count distribution
def noise_of_side(s):
    mu, var = moments(poisson.pmf(k, conc * s**2 * t_bin))
    return np.sqrt(var) / mu


side_numeric = brentq(lambda s: noise_of_side(s) - eps, 200, 1200)
assert abs(side_numeric / side - 1) < 1e-6

# Direct placement of a fixed number of dopants at random depths
rng = np.random.default_rng(7)
n_total = int(round(conc * area * depth))
n_bins = int(round(depth / t_bin))
runs = 4000
sq = 0.0
for _ in range(runs):
    bins = (rng.random(n_total) * n_bins).astype(np.int64)
    counts = np.bincount(bins, minlength=n_bins)
    sq += np.mean((counts - n_total / n_bins)**2)
var_mc = sq / runs
F_fixed = 1 - t_bin / depth
noise_mc = np.sqrt(var_mc) / (n_total / n_bins)
# statistical error of the variance is about 0.3 percent
assert abs(var_mc / mean_n / F_fixed - 1) < 0.013

# Site exclusion, on a crowded lattice where it is visible
x_test = 0.2
p_sites = np.array([1.0])
for _ in range(40):
    p_sites = np.convolve(p_sites, [1 - x_test, x_test])
mu, var = moments(p_sites)
assert abs(var / mu - (1 - x_test)) < 1e-10
x_site = conc / site_density
n_sites = int(round(site_density * area * t_bin))
tv = 0.5 * np.sum(np.abs(binom.pmf(k, n_sites, x_site)
                         - poisson.pmf(k, mean_n)))
assert tv < x_site

# Information bound from numerical derivatives of the log-likelihood
kk = np.arange(100, 801)
h = 1e-4 * conc
score = (poisson.logpmf(kk, (conc + h) * area * t_bin)
         - poisson.logpmf(kk, (conc - h) * area * t_bin)) / (2 * h)
info = np.sum(poisson.pmf(kk, mean_n) * score**2)
bound = 1 / (conc * np.sqrt(info))
assert abs(bound / eps - 1) < 1e-4


# Probability of staying within the relative margin eps
def coverage(mu):
    return np.sum(poisson.pmf(k, mu)[np.abs(k - mu) <= eps * mu + 1e-9])


z95 = norm.ppf(0.975)
n95 = (z95 / eps)**2
side95 = np.sqrt(n95 / (conc * t_bin))
assert abs(coverage(n95) - 0.95) < 0.005   # counts are whole numbers

# Ten smaller independent runs replace one large run
n_runs = 10
small_side = side / np.sqrt(n_runs)
p_small = poisson.pmf(np.arange(0, 201), conc * small_side**2 * t_bin)
p_sum = np.array([1.0])
for _ in range(n_runs):
    p_sum = np.convolve(p_sum, p_small)
mu, var = moments(p_sum)
assert abs(np.sqrt(var) / mu / eps - 1) < 1e-6

# Pairs counted together
F_pair = 1 + pair_fraction
p_single = poisson.pmf(np.arange(0, 1001), mean_n * (1 - pair_fraction))
p_pairs = np.zeros(1001)
p_pairs[::2] = poisson.pmf(np.arange(0, 501), mean_n * pair_fraction / 2)
mu, var = moments(np.convolve(p_single, p_pairs))
assert abs(mu / mean_n - 1) < 1e-8 and abs(var / mu / F_pair - 1) < 1e-8

# Screened Coulomb repulsion between ionized dopants at the anneal
l_b = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r
                    * const.k * temp) * 1e9
carriers = np.sqrt(conc**2 + 4 * n_intrinsic**2)
kd2 = 4 * np.pi * l_b * conc
kc2 = 4 * np.pi * l_b * carriers
K = np.sqrt(kd2 + kc2)
F_coul = 1 - kd2 / K**2 * (1 - (1 - np.exp(-K * t_bin)) / (K * t_bin))


def spectrum(q):
    window = t_bin * np.sinc(q * t_bin / (2 * np.pi))**2
    return window * (1 - (q**2 + kc2) / (q**2 + K**2)) / np.pi


loss_k = quad(spectrum, 0, 20, limit=400)[0]
loss_k += quad(spectrum, 20, 200, limit=1000)[0]
assert abs(loss_k / (1 - F_coul) - 1) < 1e-4


def pair_loss(r, linear):
    u = l_b * np.exp(-K * r) / r
    w = 1 - r / (2 * t_bin) if r < t_bin else t_bin / (2 * r)
    return 4 * np.pi * conc * r**2 * w * (u if linear else -np.expm1(-u))


def total_loss(linear):
    return sum(quad(pair_loss, a, b, args=(linear,), limit=200)[0]
               for a, b in ((1e-9, t_bin), (t_bin, 80.0)))


assert abs(total_loss(True) / (1 - F_coul) - 1) < 1e-5
F_nonlin = 1 - total_loss(False)
assert F_coul < F_nonlin < 1


# Bias from averaging a decaying profile over the bin
def bin_bias(width):
    y = width / (2 * decay)
    return np.sinh(y) / y - 1


for width in (t_bin, 4 * t_bin):
    avg = quad(lambda z: np.exp(-z / decay), -width / 2, width / 2)[0] / width
    assert abs(avg - 1 - bin_bias(width)) < 1e-10


# Segregation ratio from one bin on each side of the interface
def log_variance(mu):
    j = np.arange(1, 4001)
    p = poisson.pmf(j, mu)
    p = p / p.sum()
    m1 = np.sum(p * np.log(j))
    return np.sum(p * (np.log(j) - m1)**2)


ratio_noise = eps * np.sqrt(1 + seg)
ratio_exact = np.sqrt(log_variance(mean_n) + log_variance(mean_n / seg))
assert abs(ratio_exact / ratio_noise - 1) < 0.01   # next order is 1/N
side_ratio = side * np.sqrt(1 + seg)

# Small device: empty-bin probability from explicit site occupation
n_device = conc * device**2 * t_bin
p_empty = (1 - x_site)**(site_density * device**2 * t_bin)
assert abs(p_empty - np.exp(-n_device)) < 1e-4

print(f"Concentration: {conc_cm3:.1e} cm^-3 = {conc:.1e} nm^-3")
print(f"Bin thickness: {t_bin:.1f} nm; target noise: {100*eps:.1f} %")
print(f"Dopants needed in the bin: {mean_n:.1f}")
print(f"Area needed: {area:.3e} nm^2")
print(f"Side needed, formula: {side:.1f} nm")
print(f"Side needed, numerical solution: {side_numeric:.1f} nm")
print(f"Information bound on noise at this area: {100*bound:.3f} %")
print(f"Chance to lie within 5 % at this area: {coverage(mean_n):.3f}")
print(f"95 % confidence: dopants {n95:.0f}, side {side95:.0f} nm")
print(f"95 % confidence: coverage at unrounded mean {coverage(n95):.4f}")
print(f"Side of each of {n_runs} independent runs: {small_side:.1f} nm")
print(f"Side for a {4*t_bin:.0f} nm bin: {side/2:.1f} nm")
print(f"Simulated depth: {depth:.0f} nm; dopants in box: {n_total}")
print(f"Silicon site density (rough): {site_density:.0f} nm^-3")
print(f"Lattice atoms in box: {site_density*area*depth:.2e}")
print(f"Random placement: runs {runs}, noise {100*noise_mc:.3f} %")
print(f"Fixed total number: F = {F_fixed:.3f}, "
      f"noise {100*eps*np.sqrt(F_fixed):.3f} %")
print(f"Site exclusion: 1 - F = {x_site:.1e}")
print(f"Binomial-Poisson total variation distance: {tv:.1e}")
print(f"Pairs: fraction {pair_fraction:.2f}, F = {F_pair:.2f}, "
      f"side {side*np.sqrt(F_pair):.1f} nm")
print(f"Anneal temperature: {temp:.0f} K; permittivity {eps_r:.1f}")
print(f"Intrinsic density at anneal (rough): {n_intrinsic*1e21:.1e} cm^-3")
print(f"Carriers n+p at anneal: {carriers*1e21:.3e} cm^-3")
print(f"Coulomb length lB: {l_b:.3f} nm; screening length: {1/K:.3f} nm")
print(f"Coupling lB*K: {l_b*K:.3f}")
print(f"Repulsion, linear: F = {F_coul:.4f}, "
      f"side {side*np.sqrt(F_coul):.1f} nm")
print(f"Repulsion, exponential pair law: F = {F_nonlin:.4f}")
print(f"Profile decay length: {decay:.1f} nm")
print(f"Bin-width bias, {t_bin:.0f} nm bin: {100*bin_bias(t_bin):.2f} %")
print(f"Bin-width bias, {4*t_bin:.0f} nm bin: {100*bin_bias(4*t_bin):.2f} %")
print(f"Segregation ratio C_Si/C_oxide (rough): {seg:.2f}")
print(f"Ratio noise at base area: formula {100*ratio_noise:.2f} %, "
      f"exact sum {100*ratio_exact:.2f} %")
print(f"Side for 5 % noise in the ratio: {side_ratio:.1f} nm")
print(f"Device side: {device:.0f} nm; mean dopants in bin {n_device:.2f}")
print(f"Device bin: noise {100/np.sqrt(n_device):.0f} %, "
      f"chance of no dopant {p_empty:.3f}")
print("PASS")
```

Printed output:

```
Concentration: 1.0e+18 cm^-3 = 1.0e-03 nm^-3
Bin thickness: 1.0 nm; target noise: 5.0 %
Dopants needed in the bin: 400.0
Area needed: 4.000e+05 nm^2
Side needed, formula: 632.5 nm
Side needed, numerical solution: 632.5 nm
Information bound on noise at this area: 5.000 %
Chance to lie within 5 % at this area: 0.695
95 % confidence: dopants 1537, side 1240 nm
95 % confidence: coverage at unrounded mean 0.9505
Side of each of 10 independent runs: 200.0 nm
Side for a 4 nm bin: 316.2 nm
Simulated depth: 50 nm; dopants in box: 20000
Silicon site density (rough): 50 nm^-3
Lattice atoms in box: 1.00e+09
Random placement: runs 4000, noise 4.956 %
Fixed total number: F = 0.980, noise 4.950 %
Site exclusion: 1 - F = 2.0e-05
Binomial-Poisson total variation distance: 4.8e-06
Pairs: fraction 0.10, F = 1.10, side 663.3 nm
Anneal temperature: 1273 K; permittivity 11.7
Intrinsic density at anneal (rough): 1.0e+19 cm^-3
Carriers n+p at anneal: 2.002e+19 cm^-3
Coulomb length lB: 1.122 nm; screening length: 1.837 nm
Coupling lB*K: 0.611
Repulsion, linear: F = 0.9891, side 629.0 nm
Repulsion, exponential pair law: F = 0.9914
Profile decay length: 3.0 nm
Bin-width bias, 1 nm bin: 0.46 %
Bin-width bias, 4 nm bin: 7.57 %
Segregation ratio C_Si/C_oxide (rough): 0.30
Ratio noise at base area: formula 5.70 %, exact sum 5.71 %
Side for 5 % noise in the ratio: 721.1 nm
Device side: 30 nm; mean dopants in bin 0.90
Device bin: noise 105 %, chance of no dopant 0.407
PASS
```
